**Directional instability of a symmetric semiconductor ring laser**

With negligible backscattering, equal counterpropagating waves are unstable when the cross-saturation coefficient $c$ exceeds the self-saturation coefficient $s$. A small imbalance grows at $\Gamma=GS_0(c-s)$, where $G$ is the uncompressed modal gain rate and $S_0$ the photon density per wave. The program compares this rate with the eigenvalues of a model that resolves carriers and gain compression along the ring and contains neither $s$ nor $c$. It asserts the stability sign for random coefficients, the growth of the leading wave, the decay of the weak wave, and the return to equality in a case with $c<s$. It also asserts the backscattering results and compares the noise formulas with stochastic trajectories. For the example the output shows $c/s=1.84$ and a growth rate of 0.708 ns⁻¹ from the formula, against 0.696 ns⁻¹ from the resolved model. Raising both diffusion coefficients twentyfold reduces the resolved rate to 0.053 ns⁻¹, which shows that the gratings drive the instability.

## Program and output

```python
# RESULT UNDER TEST: in a symmetric ring laser without backscattering, equal
# counterpropagating intensities are unstable when cross-saturation c exceeds
# self-saturation s; a small imbalance grows at rate G*S0*(c-s).
# S0: photon density per wave, G: uncompressed modal gain rate, N: carriers.
# The excess c-s comes from gain gratings written by the two waves. A model
# resolved along z, which contains neither s nor c, provides the comparison.
# Internal units: ns, cm, carriers in 1e18 cm^-3, photons in 1e15 cm^-3.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import expit

# Round device parameters, rough regime of a bulk InGaAsP ring laser
wavelength_nm, n_eff, n_group = 1550.0, 3.3, 3.7
diff_gain, N_tr, confinement = 3e-16, 1.0, 0.1
loss_cm, tau, tau_fast, alpha = 20.0, 1.0, 1e-4, 3.0
eps_cm3, pump_ratio = 1e-17, 2.0
mob_e, mob_h, mass_e, mass_h = 2000.0, 100.0, 0.05, 0.45
length_cm, width_cm, thick_cm = 0.1, 2e-4, 1e-5
kd, kc = 0.01, 0.1

vg = const.c * 100 * 1e-9 / n_group
gamma = vg * loss_cm
gain_slope = confinement * vg * diff_gain * 1e18
stim = vg * diff_gain * 1e15
eps = eps_cm3 * 1e15
N_th = N_tr + gamma / gain_slope
J = pump_ratio * N_th / tau
four_k2 = 4 * (2 * np.pi * n_eff / (wavelength_nm * 1e-7))**2


# ---- Diffusion coefficients with Fermi statistics ----
def fermi_half(eta):
    top = max(eta, 0) + 40
    val = quad(lambda x: np.sqrt(x) * expit(eta - x), 0, top, limit=300)[0]
    return 2 / np.sqrt(np.pi) * val


def stiffness_eV(density_cm3, mass, T):
    """n dF/dn for a parabolic band; equals kT in the dilute limit."""
    kT = const.k * T
    Nc = 2 * (mass * const.m_e * kT / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
    target = density_cm3 / Nc
    eta = brentq(lambda e: fermi_half(e) - target, -30, 100)
    d = 1e-3
    slope = (fermi_half(eta + d) - fermi_half(eta - d)) / (2 * d)
    return kT / const.e * target / slope


def diffusion(T):
    """Electron and ambipolar diffusion coefficients in cm^2/s."""
    qe = stiffness_eV(N_th * 1e18, mass_e, T)
    qh = stiffness_eV(N_th * 1e18, mass_h, T)
    return mob_e * qe, mob_e * mob_h / (mob_e + mob_h) * (qe + qh)


kT300 = const.k * 300 / const.e
assert abs(stiffness_eV(1e14, mass_e, 300) / kT300 - 1) < 2e-3
E_F = (const.hbar**2 * (3 * np.pi**2 * 1e26)**(2 / 3)
       / (2 * mass_e * const.m_e) / const.e)
assert abs(stiffness_eV(1e20, mass_e, 300) / (2 * E_F / 3) - 1) < 0.01
De, Da = diffusion(300.0)
Da_dilute = mob_e * mob_h / (mob_e + mob_h) * 2 * kT300
wash_n, wash_h = four_k2 * Da * 1e-9, four_k2 * De * 1e-9

# ---- Model resolved over one grating period, theta = 2 k z ----
M = 12
theta = 2 * np.pi * np.arange(M) / M
harm = np.fft.fftfreq(M, 1 / M)
F = np.fft.fft(np.eye(M), axis=0)
LAP = -np.real(np.fft.ifft(harm[:, None]**2 * F, axis=0))
ripple = np.exp(1j * theta)


def compression(h, higher):
    return 1 / (1 + h) if higher else 1 - h


def flow(y, wn, wh, K=0j, frame=0.0, higher=False):
    E1, E2 = y[0] + 1j * y[1], y[2] + 1j * y[3]
    n, h = y[4:4 + M], y[4 + M:]
    I = abs(E1)**2 + abs(E2)**2 + 2 * np.real(E1 * np.conj(E2) * ripple)
    inv = (n - N_tr) * compression(h, higher)
    mean, grating = inv.mean(), (inv * np.conj(ripple)).mean()
    half = (1 + 1j * alpha) / 2
    d1 = half * (gain_slope * (mean * E1 + grating * E2) - gamma * E1)
    d2 = half * (gain_slope * (mean * E2 + np.conj(grating) * E1) - gamma * E2)
    d1 += K * E2 - 1j * frame * E1
    d2 += K * E1 - 1j * frame * E2
    dn = J - n / tau - stim * inv * I + wn * (LAP @ n)
    dh = (eps * I - h) / tau_fast + wh * (LAP @ h)
    return np.concatenate(([d1.real, d1.imag, d2.real, d2.imag], dn, dh))


def equal_state(wn, wh, kdiss=0.0, higher=False):
    def profiles(S):
        I = 2 * S * (1 + np.cos(theta))
        h = np.linalg.solve(np.eye(M) / tau_fast - wh * LAP, eps * I / tau_fast)
        w = stim * compression(h, higher) * I
        n = np.linalg.solve(np.diag(1 / tau + w) - wn * LAP, J + w * N_tr)
        return n, h

    def excess(S):
        n, h = profiles(S)
        inv = (n - N_tr) * compression(h, higher)
        return gain_slope * (inv * (1 + np.cos(theta))).mean() - gamma + 2 * kdiss
    S = brentq(excess, 1e-3, 3.0, xtol=1e-14)
    n, h = profiles(S)
    return np.concatenate(([np.sqrt(S), 0, np.sqrt(S), 0], n, h))


def jacobian(fun, y, step=1e-5):
    cols = []
    for j in range(len(y)):
        d = np.zeros(len(y))
        d[j] = step
        cols.append((fun(y + d) - fun(y - d)) / (2 * step))
    return np.array(cols).T


def resolved_growth(wn, wh, K=0j, higher=False):
    y = equal_state(wn, wh, K.real, higher)
    frame = K.imag - alpha * K.real
    A = jacobian(lambda v: flow(v, wn, wh, K, frame, higher), y)
    return np.linalg.eigvals(A).real.max()


# ---- Reduced rate equations and derived coefficients ----
def reduced(y, s, c):
    S1, S2, N = y
    G = gain_slope * (N - N_tr)
    g1, g2 = G * (1 - s * S1 - c * S2), G * (1 - s * S2 - c * S1)
    dN = J - N / tau - 1e-3 / confinement * (g1 * S1 + g2 * S2)
    return np.array([(g1 - gamma) * S1, (g2 - gamma) * S2, dN])


def reduced_state(saturation, waves):
    def carriers(S):
        return N_tr + gamma / (gain_slope * (1 - saturation * S))
    S = brentq(lambda x: J - carriers(x) / tau
               - 1e-3 / confinement * waves * gamma * x, 0, 1.5)
    return S, carriers(S)


def coefficients(wn, wh):
    fast = eps / (1 + wh * tau_fast)
    slow = stim / (wn + 1 / tau)
    return eps, eps + fast + slow, fast, slow


def derived_growth(wn, wh):
    s, c = coefficients(wn, wh)[:2]
    S, N = reduced_state(s + c, 2)
    return gain_slope * (N - N_tr) * S * (c - s)


s, c, fast, slow = coefficients(wash_n, wash_h)
S0, N_eq = reduced_state(s + c, 2)
Su, N_one = reduced_state(s, 1)
Gam = derived_growth(wash_n, wash_h)
Gam_u = gain_slope * (N_one - N_tr) * Su * (c - s)

# Projection of local intensity saturation onto one travelling wave
A1, A2 = 0.7 + 0.2j, -0.3 + 0.5j
phase = 2 * np.pi * np.arange(64) / 64
wave = A1 * np.exp(1j * phase) + A2 * np.exp(-1j * phase)
proj = (abs(wave)**2 * wave * np.exp(-1j * phase)).mean() / A1
assert abs(proj - (abs(A1)**2 + 2 * abs(A2)**2)) < 1e-12

# Growth from the resolved model; tolerance covers second-order compression
Gam_res = resolved_growth(wash_n, wash_h)
assert abs(Gam_res / Gam - 1) < 0.05
Gam_wash = resolved_growth(20 * wash_n, 20 * wash_h)
assert abs(Gam_wash / derived_growth(20 * wash_n, 20 * wash_h) - 1) < 0.05
assert Gam_wash < 0.15 * Gam_res

# Stability sign for random saturation coefficients
rng = np.random.default_rng(4)
for _ in range(60):
    ss, cc = rng.uniform(0.002, 0.03, 2)
    if abs(cc - ss) < 5e-4:
        continue
    S, N = reduced_state(ss + cc, 2)
    ev = np.linalg.eigvals(jacobian(lambda v: reduced(v, ss, cc),
                                    np.array([S, S, N])))
    lam = gain_slope * (N - N_tr) * S * (cc - ss)
    assert np.min(abs(ev - lam)) < 1e-4
    assert (ev.real.max() > 0) == (cc > ss)

# An unequal start returns to equality when self-saturation is stronger
back = solve_ivp(lambda t, y: reduced(y, 0.02, 0.01), (0, 20),
                 [0.9, 0.1, N_th], method="LSODA", rtol=1e-9, atol=1e-11)
assert abs(back.y[0, -1] / back.y[1, -1] - 1) < 1e-3


# ---- Nonlinear choice of direction in the resolved model ----
def run(lead, t_end, K=0j):
    y = equal_state(wash_n, wash_h)
    y[0] *= np.sqrt(1 + lead)
    y[2] *= np.sqrt(1 - lead)
    sol = solve_ivp(lambda t, v: flow(v, wash_n, wash_h, K), (0, t_end), y,
                    method="LSODA", rtol=1e-8, atol=1e-11,
                    t_eval=np.linspace(0, t_end, 401))
    assert sol.success
    Y = sol.y
    return (sol.t, Y[0]**2 + Y[1]**2, Y[2]**2 + Y[3]**2,
            Y[4:4 + M].mean(axis=0))


t, P1, P2, Nt = run(0.01, 20.0)
log_ratio = np.log(P1 / P2)
law = log_ratio[0] + cumulative_trapezoid(
    gain_slope * (Nt - N_tr) * (c - s) * (P1 - P2), t, initial=0)
assert abs(law[-1] / log_ratio[-1] - 1) < 0.08  # error in rate accumulates
assert np.all(np.diff(log_ratio) > 0)
late = t > 15
decay = -np.polyfit(t[late], np.log(P2[late]), 1)[0]
assert abs(decay / Gam_u - 1) < 0.05
_, Q1, Q2, _ = run(-0.01, 20.0)
assert P1[-1] > 1000 * P2[-1] and Q2[-1] > 1000 * Q1[-1]


# ---- Backscattering ----
def derived_backscatter(K):
    a, b = K.real, K.imag
    A = np.array([[Gam - 2 * a, 2 * b], [alpha * Gam - 2 * b, -2 * a]])
    return np.linalg.eigvals(A).real.max()


K = kd + 1j * kc
growth_K = [resolved_growth(wash_n, wash_h, q) for q in (K, -K)]
for value, q in zip(growth_K, (K, -K)):
    assert abs(value - derived_backscatter(q)) < 0.06 * Gam
    assert value > 0
below = resolved_growth(wash_n, wash_h, complex(0.4 * Gam))
above = resolved_growth(wash_n, wash_h, complex(0.6 * Gam))
assert abs(below - 0.2 * Gam) < 0.06 * Gam and above < 1e-3
_, B1, B2, _ = run(0.01, 45.0, K)
residual = min(B1[-1], B2[-1]) / max(B1[-1], B2[-1])
residual_formula = 4 * abs(K)**2 / ((1 + alpha**2) * Gam_u**2)
assert abs(residual / residual_formula - 1) < 0.15

# ---- Spontaneous emission ----
volume = length_cm * width_cm * thick_cm
photons_per_unit = 1e15 * volume / confinement
R = N_th / (N_th - N_tr) * gamma
M0 = S0 * photons_per_unit
seed_var = R / (2 * Gam * M0)


def noisy(S1, S2, N, t_end, count=4000, dt=1e-3):
    E = np.sqrt(np.array([S1, S2]))[:, None] * np.ones((2, count), complex)
    n = np.full(count, N)
    amp = np.sqrt(R / photons_per_unit * dt / 2)
    for _ in range(round(t_end / dt)):
        S = abs(E)**2
        G = gain_slope * (n - N_tr)
        g = G * (1 - s * S - c * S[::-1])
        kick = rng.normal(size=E.shape) + 1j * rng.normal(size=E.shape)
        E = E + 0.5 * (g - gamma) * E * dt + amp * kick
        n = n + dt * (J - n / tau - 1e-3 / confinement * (g * S).sum(axis=0))
    return abs(E)**2


Z = noisy(S0, S0, N_eq, 1.5)
x_rms = np.sqrt(np.mean(((Z[0] - Z[1]) / (Z[0] + Z[1]))**2))
x_formula = np.sqrt(seed_var * (np.exp(2 * Gam * 1.5) - 1))
assert abs(x_rms / x_formula - 1) < 0.07  # sampling and time-step error
Z = noisy(Su, 0.0, N_one, 2.0)
weak_mean = Z[1].mean() * photons_per_unit
weak_formula = R / Gam_u * (1 - np.exp(-2 * Gam_u))
assert abs(weak_mean / weak_formula - 1) < 0.10  # sampling error
choice_time = np.log(1 + 0.25 / seed_var) / (2 * Gam)

# ---- Sizes of neglected effects ----
Gam_high = resolved_growth(wash_n, wash_h, higher=True)
De350, Da350 = diffusion(350.0)
Gam_350 = derived_growth(four_k2 * Da350 * 1e-9, four_k2 * De350 * 1e-9)
Gam_dilute = derived_growth(four_k2 * Da_dilute * 1e-9,
                            four_k2 * mob_e * kT300 * 1e-9)
Gam_nowash = derived_growth(wash_n, 0.0)
current = const.e * volume * J * 1e27 * 1e3


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print(f"Wavelength {wavelength_nm:g} nm; indices: mode {n_eff}, group {n_group}")
print(f"Differential gain {diff_gain:g} cm^2; transparency {N_tr:g}e18 cm^-3")
print(f"Confinement {confinement:g}; loss {loss_cm:g} cm^-1; alpha {alpha:g}")
print(f"Carrier lifetime {tau:g} ns; fast time {tau_fast*1e3:g} ps")
print(f"Compression {eps_cm3:g} cm^3; pump/threshold {pump_ratio:g}")
print(f"Mobilities e, h: {mob_e:g}, {mob_h:g} cm^2/Vs")
print(f"Masses e, h: {mass_e:g}, {mass_h:g} electron masses")
print(f"Active length, width, thickness: {length_cm*1e7:g}, "
      f"{width_cm*1e7:g}, {thick_cm*1e7:g} nm")
show("Drive current", current, "mA")
show("Photon loss rate gamma", gamma, "ns^-1")
show("Threshold carrier density without compression", N_th * 1e18, "cm^-3")
show("Grating period", wavelength_nm / (2 * n_eff), "nm")
show("Electron diffusion coefficient, 300 K", De, "cm^2/s")
show("Ambipolar diffusion coefficient, 300 K", Da, "cm^2/s")
show("Ambipolar coefficient, nondegenerate", Da_dilute, "cm^2/s")
show("Carrier-grating washout rate 4k^2 Da", wash_n, "ns^-1")
show("Surviving fraction of fast grating", fast / eps)
show("Self-saturation s", s * 1e-15, "cm^3")
show("Fast-grating part of c-s", fast * 1e-15, "cm^3")
show("Carrier-grating part of c-s", slow * 1e-15, "cm^3")
show("Cross-saturation c", c * 1e-15, "cm^3")
show("Ratio c/s", c / s)
show("Equal-state photon density per wave", S0 * 1e15, "cm^-3")
show("One-way photon density", Su * 1e15, "cm^-3")
show("Uncompressed gain rate G, equal state", gain_slope*(N_eq-N_tr), "ns^-1")
show("Imbalance growth rate, formula", Gam, "ns^-1")
show("Imbalance growth rate, resolved model", Gam_res, "ns^-1")
show("Growth rate times hbar, formula", Gam*1e9*const.hbar/const.e, "eV")
show("Growth time, formula", 1 / Gam, "ns")
show("Resolved growth, both diffusions x20", Gam_wash, "ns^-1")
show("Weak-wave decay in one-way state, formula", Gam_u, "ns^-1")
show("Weak-wave decay, resolved model", decay, "ns^-1")
for moment in (0, 4, 8, 12, 16, 20):
    i = np.argmin(abs(t - moment))
    show(f"S2/S1 at {moment} ns, initial lead 1 percent", P2[i] / P1[i])
show("Log ratio at 20 ns, resolved model", log_ratio[-1])
show("Log ratio at 20 ns, integrated law", law[-1])
print(f"Backscattering kd, kc: {kd:g}, {kc:g} ns^-1")
print(f"Resolved growth with +K, -K: {growth_K[0]:.4f}, {growth_K[1]:.4f} ns^-1")
show("Restabilising kd at kc=0, in-phase state", Gam / 2, "ns^-1")
show("Residual weak/strong ratio, resolved model", residual)
show("Residual weak/strong ratio, formula", residual_formula)
show("Photons per wave in equal state", M0)
show("Spontaneous emission rate per wave", R, "photons/ns")
show("RMS noise imbalance at 1.5 ns, simulation", x_rms)
show("RMS noise imbalance at 1.5 ns, formula", x_formula)
show("Linear estimate: time to rms imbalance 0.5", choice_time, "ns")
show("Steady spontaneous photons in weak wave", R / Gam_u)
show("Resolved growth, higher-order compression", Gam_high, "ns^-1")
show("Growth, nondegenerate diffusion", Gam_dilute, "ns^-1")
show("Growth at 350 K, diffusion change only", Gam_350, "ns^-1")
show("Growth without fast-grating washout", Gam_nowash, "ns^-1")
print("all good")
```

Printed output:

```
Wavelength 1550 nm; indices: mode 3.3, group 3.7
Differential gain 3e-16 cm^2; transparency 1e18 cm^-3
Confinement 0.1; loss 20 cm^-1; alpha 3
Carrier lifetime 1 ns; fast time 0.1 ps
Compression 1e-17 cm^3; pump/threshold 2
Mobilities e, h: 2000, 100 cm^2/Vs
Masses e, h: 0.05, 0.45 electron masses
Active length, width, thickness: 1e+06, 2000, 100 nm
Drive current: 106.8 mA
Photon loss rate gamma: 162 ns^-1
Threshold carrier density without compression: 1.667e+18 cm^-3
Grating period: 234.8 nm
Electron diffusion coefficient, 300 K: 146.1 cm^2/s
Ambipolar diffusion coefficient, 300 K: 9.609 cm^2/s
Ambipolar coefficient, nondegenerate: 4.924 cm^2/s
Carrier-grating washout rate 4k^2 Da: 687.8 ns^-1
Surviving fraction of fast grating: 0.4888
Self-saturation s: 1e-17 cm^3
Fast-grating part of c-s: 4.888e-18 cm^3
Carrier-grating part of c-s: 3.529e-18 cm^3
Cross-saturation c: 1.842e-17 cm^3
Ratio c/s: 1.842
Equal-state photon density per wave: 5.112e+14 cm^-3
One-way photon density: 1.024e+15 cm^-3
Uncompressed gain rate G, equal state: 164.4 ns^-1
Imbalance growth rate, formula: 0.7076 ns^-1
Imbalance growth rate, resolved model: 0.6963 ns^-1
Growth rate times hbar, formula: 4.657e-07 eV
Growth time, formula: 1.413 ns
Resolved growth, both diffusions x20: 0.05277 ns^-1
Weak-wave decay in one-way state, formula: 1.411 ns^-1
Weak-wave decay, resolved model: 1.39 ns^-1
S2/S1 at 0 ns, initial lead 1 percent: 0.9802
S2/S1 at 4 ns, initial lead 1 percent: 0.7242
S2/S1 at 8 ns, initial lead 1 percent: 0.03395
S2/S1 at 12 ns, initial lead 1 percent: 0.0001401
S2/S1 at 16 ns, initial lead 1 percent: 5.404e-07
S2/S1 at 20 ns, initial lead 1 percent: 2.084e-09
Log ratio at 20 ns, resolved model: 19.99
Log ratio at 20 ns, integrated law: 20.31
Backscattering kd, kc: 0.01, 0.1 ns^-1
Resolved growth with +K, -K: 1.0360, 0.3680 ns^-1
Restabilising kd at kc=0, in-phase state: 0.3538 ns^-1
Residual weak/strong ratio, resolved model: 0.002087
Residual weak/strong ratio, formula: 0.002028
Photons per wave in equal state: 1.022e+06
Spontaneous emission rate per wave: 405.1 photons/ns
RMS noise imbalance at 1.5 ns, simulation: 0.04533
RMS noise imbalance at 1.5 ns, formula: 0.04538
Linear estimate: time to rms imbalance 0.5: 4.802 ns
Steady spontaneous photons in weak wave: 287
Resolved growth, higher-order compression: 0.6881 ns^-1
Growth, nondegenerate diffusion: 1.194 ns^-1
Growth at 350 K, diffusion change only: 0.6852 ns^-1
Growth without fast-grating washout: 1.139 ns^-1
all good
```
